\section*{Image Energy of an Electron Midway Between Two Grounded Plates}

\section*{Problem}

A point electron, of charge $-e$, is at rest in vacuum midway between two infinite, flat, parallel metal plates. The plates are perfect conductors, both are grounded, and their separation is $d=1$ nm.

\begin{enumerate}
\item[(a)] Find the positions and signs of all the image charges.
\item[(b)] The sum over images converges only conditionally. Find an order of summation that respects the grounding of the plates, and bound the error made by stopping early.
\item[(c)] Find the image energy in closed form and evaluate it in eV.
\item[(d)] Compare the result with the sum of two single-plate image energies, and explain the difference.
\end{enumerate}

The image energy $U$ is the energy of the electron with the plates present, minus its energy with both plates withdrawn to infinity. Energies are in eV, lengths in nm, and
\begin{equation}
K=\frac{e^2}{4\pi\varepsilon_0}=1.440\ \text{eV nm}.
\end{equation}

\section*{Hints}

\textbf{Hint 1.} A mirror charge that puts one plate at zero potential spoils the potential of the other plate. Mirror it again, and continue.

\textbf{Hint 2.} Keep a finite, symmetric set of images and work out the potential on one plate. Most charges cancel in pairs. What is left, and how far away is it?

\textbf{Hint 3.} The difference between an approximate and the true potential obeys Laplace's equation in the gap. Where can such a function be largest?

\textbf{Hint 4.} The images are not fixed charges: they grow in proportion to the charge that induces them. Build the electron's charge up gradually to find the energy.

\textbf{Hint 5.} Integrate a finite geometric series for $1/(1+x)$ from 0 to 1.

\section*{Solution}

\subsection*{(a) The images}

Put the electron at $z=0$ and the plates at $z=\pm d/2$. Reflection in the right-hand plate takes a charge at $z$ to $d-z$ and reverses its sign. Reflection in the left-hand plate takes it to $-d-z$, again with reversed sign.

The electron therefore has images $+e$ at $z=\pm d$. The one at $-d$, reflected in the right-hand plate, gives $-e$ at $2d$; the one at $+d$, reflected in the left-hand plate, gives $-e$ at $-2d$. Each further reflection moves the charge one step $d$ outward and changes its sign, so the full set is
\begin{equation}
q_n=(-1)^n(-e)\quad\text{at}\quad z_n=nd,\qquad n=0,\pm1,\pm2,\dots
\end{equation}
The charge $n=0$ is the electron itself. All the others lie outside the gap, as they must: inside it there is no other real charge.

\subsection*{(b) The order of summation}

Call the pair $\pm n$ the $n$th shell, and keep all shells up to $N$. A point on the right-hand plate at lateral distance $\rho$ from the axis is at distance $\sqrt{\rho^2+(n-\tfrac12)^2d^2}$ from charge $n$. Replacing $n$ by $1-n$ leaves this distance unchanged, but reverses the sign of the charge. The charges from $1-N$ to $N$ thus cancel in pairs, and $n=-N$ alone is left over. The plate potential is
\begin{equation}
\Phi_N\big|_{\text{plate}}
=\frac{(-1)^N(-e)}{4\pi\varepsilon_0\sqrt{\rho^2+(N+\frac12)^2d^2}} ,
\qquad
\left|\Phi_N\right|_{\text{plate}}\le\frac{e}{4\pi\varepsilon_0\,(N+\frac12)d}.
\label{eq:plate}
\end{equation}
By symmetry the same holds on the left-hand plate. The potential tends to zero everywhere on both plates as $N$ grows.

This also controls the error in the gap. Let $\Phi$ be the true potential, which vanishes on the plates and far away sideways. In $\Phi_N-\Phi$ the singular terms of the electron cancel, so the difference obeys Laplace's equation throughout the gap. Such a function has no interior maximum or minimum. It vanishes far away sideways, so its magnitude is nowhere larger than the bound in (\ref{eq:plate}). The shell-by-shell sum therefore converges to the potential of the grounded plates.

Another order can converge to something else. Suppose one takes one shell of positive images, then two shells of negative images, and repeats: shell 1, shells 2 and 4, shell 3, shells 6 and 8, and so on. After $M$ such blocks the odd shells reach $2M-1$, but the even shells reach $4M$. This is the complete set up to shell $2M$, whose plate potential tends to zero, plus the extra even shells $2M+2,\dots,4M$. At a fixed point on a plate, their distances are $nd$ up to corrections that become negligible as $M\to\infty$. With $n=2j$ and two charges per shell, they add
\begin{equation}
-\frac{2e}{4\pi\varepsilon_0 d}\sum_{j=M+1}^{2M}\frac{1}{2j}
\;\longrightarrow\;
-\frac{e}{4\pi\varepsilon_0 d}\int_M^{2M}\frac{dx}{x}
=-\frac{e\ln2}{4\pi\varepsilon_0 d}=-0.998\ \text{V}.
\end{equation}
The distant charges leave the plates at a uniform nonzero potential. The rearranged sum solves a different problem, in which the plates are not grounded.

\subsection*{(c) The energy}

Two charges in shell $n$ lie at distance $nd$ from the electron. The potential that the images produce there is
\begin{equation}
\phi_{\text{ind}}
=\frac{-e}{4\pi\varepsilon_0}\sum_{n=1}^{\infty}\frac{2(-1)^n}{nd}.
\label{eq:phi}
\end{equation}

To find the energy, let the charge at the midpoint grow from $0$ to $-e$, and let $q'=s(-e)$ be its value at an intermediate stage, with $0\le s\le1$. The electrostatic problem is linear, so the induced potential at that stage is $s\phi_{\text{ind}}$. Adding $dq'=-e\,ds$ costs the work $s\phi_{\text{ind}}(-e)\,ds$, besides the self-energy of the point charge. That self-energy is the same without the plates and drops out of $U$. Charge flowing between ground and the plates moves at zero potential and costs no work. Hence
\begin{equation}
U=(-e)\phi_{\text{ind}}\int_0^1 s\,ds=\tfrac12(-e)\phi_{\text{ind}} .
\label{eq:half}
\end{equation}
Inserting (\ref{eq:phi}), the two minus signs of the electron charge combine to give $+e^2$, and the factor $\tfrac12$ cancels the 2 for the two charges per shell:
\begin{equation}
U=\frac{K}{d}\sum_{n=1}^{\infty}\frac{(-1)^n}{n}
=-\frac{K}{d}\left(1-\frac12+\frac13-\frac14+\cdots\right).
\end{equation}

For the sum, start from the finite geometric series
\begin{equation}
\frac1{1+x}=\sum_{m=0}^{N-1}(-x)^m+\frac{(-x)^N}{1+x}.
\end{equation}
Integrate from 0 to 1 and write $n=m+1$:
\begin{equation}
\ln2=\sum_{n=1}^{N}\frac{(-1)^{n-1}}{n}+R_N,
\qquad R_N=(-1)^N\int_0^1\frac{x^N}{1+x}\,dx .
\end{equation}
Since $1+x\ge1$, the remainder obeys $|R_N|\le\int_0^1x^N\,dx=1/(N+1)$, which tends to zero. Thus
\begin{equation}
\boxed{U=-\frac{K\ln2}{d}=-\frac{e^2\ln2}{4\pi\varepsilon_0d}}
\label{eq:main}
\end{equation}
and, for $d=1$ nm,
\begin{equation}
U=-\frac{1.440\ \text{eV nm}\times0.6931}{1.00\ \text{nm}}
=-0.998\ \text{eV}\approx-1.00\ \text{eV},
\end{equation}
or $-1.60\times10^{-19}$ J. The induced potential at the electron is $+1.996$ V, twice as large in magnitude as $U/e$, because of the factor $\tfrac12$ in (\ref{eq:half}).

The sum approaches this value slowly. With $U_N$ the energy from the first $N$ shells:
\begin{center}
\begin{tabular}{c|ccccccc}
$N$ & 1 & 2 & 3 & 4 & 10 & 11 & 100\\ \hline
$U_N$ (eV) & $-1.440$ & $-0.720$ & $-1.200$ & $-0.840$ & $-0.930$ & $-1.061$ & $-0.991$
\end{tabular}
\end{center}
Here $U_N-U=(K/d)R_N$, whose sign is $(-1)^N$: odd $N$ gives too low an energy and even $N$ too high a one. Half of $e$ times the bound in (\ref{eq:plate}) limits the error to
\begin{equation}
|U_N-U|\le\frac{K}{(2N+1)d},
\end{equation}
which is 0.0072 eV for $N=100$. Averaging two successive sums is much better, because their errors have opposite signs:
\begin{equation}
\left|\frac{U_N+U_{N+1}}2-U\right|
=\frac{K}{2d}\int_0^1\frac{x^N(1-x)}{1+x}\,dx
\le\frac{K}{2d\,(N+1)(N+2)} .
\end{equation}
The last step again uses $1+x\ge1$, with $\int_0^1(x^N-x^{N+1})\,dx=1/[(N+1)(N+2)]$. The mean of $U_{10}$ and $U_{11}$ is $-0.995$ eV, closer to the limit than $U_{100}$.

The rearranged order of part (b) can now be followed to its energy. Its $j$th block contributes
\begin{equation}
\frac Kd\left[-\frac1{2j-1}+\frac1{4j-2}+\frac1{4j}\right]
=-\frac{K}{2d}\left[\frac1{2j-1}-\frac1{2j}\right],
\end{equation}
because $1/(4j-2)$ is half of $1/(2j-1)$. The blocks sum to $-K\ln2/(2d)=-0.499$ eV, half the correct value. The missing half is the spurious uniform potential of $-0.998$ V acting on the electron, which adds $\tfrac12(-e)(-0.998\ \text{V})=+0.499$ eV.

\subsection*{(d) Comparison with two separate plates}

One plate at distance $h$ has a single image $+e$ at distance $2h$ from the electron. With the factor $\tfrac12$, the energy is $-\tfrac12K/(2h)=-K/(4h)$. For $h=d/2$ this is $-K/(2d)=-0.720$ eV, and two such energies add to $-K/d=-1.440$ eV. That is $U_1$, the first-shell result.

It is too low by 0.442 eV because the two single-plate solutions do not together satisfy the boundary conditions. On the right-hand plate the electron and its image at $+d$ cancel, but the image at $-d$ leaves a positive potential. Grounding the plate requires a further, negative image at $2d$. That image repels the electron and weakens the binding; the later shells continue the correction with alternating sign.

\subsection*{What the energy means mechanically}

Suppose the plates are moved apart symmetrically, with the electron kept midway and the plates grounded. If each is pulled with force $F$ towards the electron, moving each outward by $\delta d/2$ costs $2F\,\delta d/2=F\,\delta d$. This work equals the change of $U$, so
\begin{equation}
F=\frac{dU}{dd}=\frac{K\ln2}{d^2}=0.998\ \text{eV/nm}
\end{equation}
at $d=1$ nm. Integrating $F$ from $d$ to infinity gives $K\ln2/d=-U$, the work needed to withdraw the plates. Within this model $U$ scales as $1/d$, so doubling the gap halves the binding.

\subsection*{A real gap of this size}

Take two clean aluminium surfaces facing each other across a vacuum tunnelling gap, without applied voltage. The material values below are rough. A work function of 4.3 eV places the mid-gap barrier at $4.3-1.0=3.3$ eV above the Fermi level.

One uncertainty is the meaning of $d$. In (\ref{eq:main}) it is the distance between the effective image planes. If 1 nm is instead the distance between the nominal metal surfaces, and each image plane lies 0.1 nm outside its surface, the effective gap is 0.8 nm. The energy becomes $-1.25$ eV, a change of $-0.25$ eV.

A real electron also cannot rest at a point. Confining it between hard walls 1 nm apart costs at least $\pi^2\hbar^2/(2m_ed^2)=0.38$ eV, where $m_e$ is the electron mass. This is kinetic energy, to be counted separately from $U$. Spreading the electron also changes the image energy itself. Averaging the energy $U(a)$ of Variation 1 over the lowest hard-wall state, whose density is $(2/d)\sin^2(\pi a/d)$, gives $-1.32$ eV instead of $-0.998$ eV, because part of the density lies nearer the plates. This average holds the hard-wall state fixed. The image attraction would itself draw the density towards the plates, where the classical $U(a)$ fails, so $-1.32$ eV illustrates the trend and is not a prediction for a real gap. The thermal energy at 300 K, 0.026 eV, is small beside all these energies.

Static images further require the metal to respond quickly. For an electron tunnelling at the Fermi energy, a barrier of constant height $B=3.3$ eV gives the time scale $d/\sqrt{2B/m_e}=0.93$ fs. A surface-plasmon energy of about 10 eV gives a response time $\hbar/(10\ \text{eV})=0.066$ fs, about 14 times shorter. Across so narrow a gap the plasmons of the two surfaces couple, and the lower mode softens at small lateral wavenumber $k$: for free-electron aluminium it lies near 9 eV at $k=1/d$ and near 5 eV at $k=0.2/d$. The margin is then smaller than 14 but still well above 1. This supports the static picture as a first approximation, though the ratio does not itself give the correction to the energy.

\section*{Variation 1: an electron off centre}

\textbf{Question.} The electron is at distance $a$ from the left-hand plate. Find $U(a)$, and decide whether the midpoint is a maximum or a minimum.

\textbf{Solution.} Measure $x$ from the left-hand plate. Repeated reflection gives charges $-e$ at $a+2md$ and $+e$ at $-a+2md$, for all integers $m$. The negative images lie at distances $2nd$ from the electron, two for each $n\ge1$. The positive ones lie at $2(n-1)d+2a$ and $2nd-2a$. Including the factor $\tfrac12$,
\begin{equation}
U(a)=\frac K2\sum_{n=1}^{\infty}
\left[\frac1{nd}-\frac1{2(n-1)d+2a}-\frac1{2nd-2a}\right].
\label{eq:off}
\end{equation}
Each bracket holds two negative and two positive images. After $M$ brackets the charges again cancel in pairs on each plate, apart from one negative image at a distance of about $2Md$, so this order respects the grounding.

Now set $a=d/2+s$. The two attractive terms combine to
\begin{equation}
\frac1{(2n-1)d+2s}+\frac1{(2n-1)d-2s}
=\frac{2(2n-1)d}{(2n-1)^2d^2-4s^2}.
\end{equation}
This grows with $|s|$ for every $n$, and it enters $U$ with a minus sign. The midpoint is therefore the maximum of $U$ in the gap: the electron is in equilibrium there, but unstably, and a small displacement draws it to the nearer plate.

For $s=0$ the bracket in (\ref{eq:off}) is $(2/d)[1/(2n)-1/(2n-1)]$, and (\ref{eq:main}) returns. For $a\to0$ the term $-K/(4a)$ of the nearer plate dominates. Its divergence marks the failure of the model within atomic distances of a surface. A displacement of 0.1 nm from the midpoint of the 1 nm gap gives, by direct summation of (\ref{eq:off}), $-1.061$ eV, lower by 0.063 eV.

\section*{Variation 2: plates that screen imperfectly}

\textbf{Question.} Inside each metal the potential obeys the Thomas--Fermi equation $\nabla^2\phi=\phi/\lambda^2$, with $\lambda=0.05$ nm, a rough value for aluminium. How does $U$ at the midpoint change?

\textbf{Solution.} Resolve the electron's own potential into lateral waves,
\begin{equation}
\frac1{\sqrt{\rho^2+z^2}}=\int_0^\infty J_0(k\rho)\,e^{-k|z|}\,dk .
\end{equation}
For each $k$, the gap potential is proportional to $e^{-k|z|}+B\cosh kz$, where $B$ describes the response of the plates. In the right-hand metal it is $Te^{-q(z-d/2)}$, with $q^2=k^2+1/\lambda^2$. Take the potential and its normal derivative to be continuous at $z=d/2$:
\begin{align}
e^{-kd/2}+B\cosh\tfrac{kd}2&=T,\\
-ke^{-kd/2}+kB\sinh\tfrac{kd}2&=-qT .
\end{align}
Eliminating $T$ gives
\begin{equation}
B=-\frac{(q-k)e^{-kd/2}}{q\cosh\frac{kd}2+k\sinh\frac{kd}2}
=-\frac{2r}{e^{kd}+r},\qquad r=\frac{q-k}{q+k}.
\end{equation}
The second form follows on writing the denominator as $\tfrac12[(q+k)e^{kd/2}+(q-k)e^{-kd/2}]$. The response is still linear, so the factor $\tfrac12$ remains, and $U=\tfrac K2\int_0^\infty B\,dk$:
\begin{equation}
U=-K\int_0^\infty\frac{r\,dk}{e^{kd}+r}.
\label{eq:tf}
\end{equation}
For $\lambda\to0$, $r\to1$. The substitution $t=e^{-kd}$ then turns the integral into $(1/d)\int_0^1dt/(1+t)=\ln2/d$, the perfect-conductor result.

For $k\lambda\ll1$, $r\approx1-2k\lambda\approx e^{-2k\lambda}$. The integrand becomes $1/(e^{k(d+2\lambda)}+1)$, so that
\begin{equation}
U\approx-\frac{K\ln2}{d+2\lambda}=-0.907\ \text{eV}.
\end{equation}
Numerical integration of (\ref{eq:tf}) gives $-0.908$ eV. Field penetration acts like a retreat of each plate by $\lambda$ and weakens the binding by 0.09 eV. Linearising the Thomas--Fermi equation is justified here: the largest potential energy in the metal, $K\int_0^\infty T\,dk=0.44$ eV in magnitude, is well below aluminium's Fermi energy of about 11.7 eV. The Thomas--Fermi picture itself is cruder. It assumes a potential that varies slowly over a Fermi wavelength, about 0.36 nm in aluminium, whereas here the potential decays over $\lambda=0.05$ nm. The 0.09 eV is a result of the model and only a rough indication for the real metal.

This shift is opposite to the one found above for image planes outside the surfaces. The Thomas--Fermi model used here confines the metal's electrons behind a sharp boundary, whereas at a real surface they spill into the vacuum. The two shifts are alternative estimates of where the induced charge sits, and should not be added.
